# Thickness of an epitaxial film from its X-ray diffraction fringes: test program

```python
# Result under test: the thickness of a flat crystalline film from its X-ray
# fringes in a symmetric reflection,
#     t = wavelength / (2 * spacing * cos(bragg)),
# where bragg is the angle between beam and planes, and spacing is the fringe
# period on that same angle scale (not the detector angle), in radians.
# Independent road: add the waves of all lattice planes, locate the minima of
# the intensity numerically, and compare with the thickness that was put in.
# Lengths are in nm; angles are in radians unless a name ends in _deg.
import numpy as np
from scipy.constants import physical_constants

wavelength = 0.15406
bragg_deg = 34.56
spacing_deg = 0.050
bragg = np.radians(bragg_deg)
spacing = np.radians(spacing_deg)
wavenumber = 2 * np.pi / wavelength


def thickness_from_fringes(period, angle):
    return wavelength / (2 * period * np.cos(angle))


def extrema(angles, values):
    """Interior minima of sampled values, refined by a parabola."""
    i = np.where((values[1:-1] < values[:-2])
                 & (values[1:-1] <= values[2:]))[0] + 1
    left, mid, right = values[i - 1], values[i], values[i + 1]
    offset = 0.5 * (left - right) / (left - 2 * mid + right)
    return angles[i] + offset * (angles[1] - angles[0])


def plane_sum(angles, count, plane_distance):
    """Explicit sum of the waves scattered once by each plane."""
    total = np.zeros(len(angles), dtype=complex)
    phase = 2 * wavenumber * plane_distance * np.sin(angles)
    for n in range(count):
        total += np.exp(1j * n * phase)
    return total


# Thickness from the given data
thickness = thickness_from_fringes(spacing, bragg)
assert abs(thickness - 107) < 0.5
thickness_low = thickness_from_fringes(np.radians(0.0505), bragg)
thickness_high = thickness_from_fringes(np.radians(0.0495), bragg)

# Model film with a whole number of planes
plane_distance = wavelength / (2 * np.sin(bragg))
count = int(round(thickness / plane_distance))
film = count * plane_distance
angles = bragg + np.radians(np.linspace(-0.28, 0.28, 5601))
intensity = np.abs(plane_sum(angles, count, plane_distance))**2
minima = extrema(angles, intensity)
assert len(minima) == 10
# five minima on each side: the outermost two are ten periods apart
period_sum = (minima[-1] - minima[0]) / 10
recovered = thickness_from_fringes(period_sum, bragg)
assert abs(recovered / film - 1) < 1e-4
assert abs(np.degrees(period_sum) - spacing_deg) < 1e-4
central_width = minima[5] - minima[4]
assert abs(central_width / period_sum - 2) < 1e-3

# Exact relation between neighbouring minima, without small angles
sine_steps = np.diff(np.sin(minima[5:]))
assert np.allclose(wavelength / (2 * sine_steps), film, rtol=1e-3)

# Side maxima near the main peak are unevenly spaced
maxima = extrema(angles, -intensity)
main_peak = angles[np.argmax(intensity)]
side = maxima[maxima > main_peak + 0.5 * spacing]
near_maxima = thickness_from_fringes(side[1] - side[0],
                                     0.5 * (side[0] + side[1]))
far_maxima = thickness_from_fringes(side[3] - side[2],
                                    0.5 * (side[2] + side[3]))
assert near_maxima < far_maxima < film
assert abs(far_maxima / film - 1) < 0.01

# A film twice as thick shows the given spacing on the detector scale
angles_fine = bragg + np.radians(np.linspace(-0.14, 0.14, 5601))
double = np.abs(plane_sum(angles_fine, 2 * count, plane_distance))**2
minima_double = extrema(angles_fine, double)
assert len(minima_double) == 10
period_double = (minima_double[-1] - minima_double[0]) / 10
assert abs(2 * np.degrees(period_double) - spacing_deg) < 1e-4
both_detector = thickness_from_fringes(spacing / 2, bragg / 2)
angle_detector = thickness_from_fringes(spacing, bragg / 2)
spacing_detector = thickness_from_fringes(spacing / 2, bragg)

# Refraction and multiple reflection, with a rough GaAs electron density:
# four Ga (31 electrons) and four As (33 electrons) per cubic cell
lattice_gaas = 0.565
bragg_gaas = np.arcsin(wavelength / (2 * lattice_gaas / 4))
electron_density = 4 * (31 + 33) / lattice_gaas**3
electron_radius = physical_constants["classical electron radius"][0] * 1e9
delta = electron_radius * wavelength**2 * electron_density / (2 * np.pi)
strength = (electron_radius * wavelength * electron_density
            * plane_distance / np.sin(angles))
forward = np.exp(-1j * strength)
reflect = -1j * strength * forward
transmit = np.sqrt(1 - strength**2) * forward
round_trip = np.exp(2j * wavenumber * plane_distance * np.sin(angles))
stack = np.zeros(len(angles), dtype=complex)
for _ in range(count):
    below = stack * round_trip
    stack = reflect + transmit**2 * below / (1 - reflect * below)
reflectivity = np.abs(stack)**2
minima_full = extrema(angles, reflectivity)
assert len(minima_full) == 10
period_full = (minima_full[-1] - minima_full[0]) / 10
recovered_full = thickness_from_fringes(period_full, bragg)
assert abs(recovered_full / film - 1) < 5e-4
peaks_full = extrema(angles, -reflectivity)
peak_shift = peaks_full[np.argmin(np.abs(peaks_full - bragg))] - bragg
shift_formula = delta / (np.sin(bragg) * np.cos(bragg))
assert abs(peak_shift / shift_formula - 1) < 0.03
strength_bragg = np.interp(bragg, angles, strength)
peak_formula = np.tanh(count * strength_bragg)**2
assert abs(reflectivity.max() / peak_formula - 1) < 0.01

# Thick substrate with slightly smaller plane distance; its single-scattering
# sum is used only on the side away from the substrate peak
mismatch = 0.005
low_side = bragg + np.radians(np.linspace(-0.28, -0.02, 2601))
film_wave = plane_sum(low_side, count, plane_distance)
film_phase = 2 * wavenumber * film * np.sin(low_side)
substrate_phase = (2 * wavenumber * plane_distance * (1 - mismatch)
                   * np.sin(low_side))
substrate_wave = np.exp(1j * film_phase) / (1 - np.exp(1j * substrate_phase))
minima_sub = extrema(low_side, np.abs(film_wave + substrate_wave)**2)
assert len(minima_sub) == 5
period_sub = (minima_sub[-1] - minima_sub[0]) / 4
recovered_sub = thickness_from_fringes(
    period_sub, 0.5 * (minima_sub[0] + minima_sub[-1]))
assert abs(recovered_sub / film - 1) < 0.005

# Blur of the angle by a chosen relative wavelength spread
spread = 1e-4
blur = np.tan(bragg) * spread
blur_direct = (np.arcsin(wavelength * (1 + spread / 2) / (2 * plane_distance))
               - np.arcsin(wavelength * (1 - spread / 2)
                           / (2 * plane_distance)))
assert abs(blur / blur_direct - 1) < 1e-4

print(f"wavelength: {wavelength:.5f} nm")
print(f"Bragg angle: {bragg_deg:.2f} deg")
print(f"fringe spacing in theta: {spacing_deg:.3f} deg")
print(f"fringe spacing in theta: {spacing:.4e} rad")
print(f"cosine of Bragg angle: {np.cos(bragg):.5f}")
print(f"film thickness: {thickness:.2f} nm")
print(f"thickness if spacing is 0.0505 deg: {thickness_low:.1f} nm")
print(f"thickness if spacing is 0.0495 deg: {thickness_high:.1f} nm")
print("Other readings of the data:")
print(f" only spacing on 2theta scale: {spacing_detector:.1f} nm")
print(f" only Bragg angle given as 2theta: {angle_detector:.1f} nm")
print(f" both on 2theta scale: {both_detector:.1f} nm")
print("Sum over planes:")
print(f" plane distance: {plane_distance:.5f} nm")
print(f" number of planes: {count}")
print(f" thickness put in: {film:.2f} nm")
print(f" mean period of minima: {np.degrees(period_sum):.5f} deg")
print(f" thickness from minima: {recovered:.2f} nm")
print(f" width between central minima: {np.degrees(central_width):.4f} deg")
print(f" from side maxima 1 and 2: {near_maxima:.2f} nm")
print(f" from side maxima 3 and 4: {far_maxima:.2f} nm")
print(f" double film, period in 2theta: {2*np.degrees(period_double):.5f} deg")
print("Neglected effects:")
print(f" rough GaAs lattice constant: {lattice_gaas:.3f} nm")
print(f" GaAs 004 Bragg angle from it: {np.degrees(bragg_gaas):.1f} deg")
print(f" electron density: {electron_density:.0f} per nm^3")
print(f" refraction delta: {delta:.2e}")
print(f" peak shift, recursion: {np.degrees(peak_shift):.5f} deg")
print(f" peak shift, formula: {np.degrees(shift_formula):.5f} deg")
print(f" peak reflectivity, recursion: {reflectivity.max():.4f}")
print(f" peak reflectivity, formula: {peak_formula:.4f}")
print(f" thickness from recursion minima: {recovered_full:.2f} nm")
print(f" substrate mismatch chosen: {100*mismatch:.1f} percent")
print(f" thickness with substrate wave: {recovered_sub:.2f} nm")
print(f" relative wavelength spread chosen: {spread:.1e}")
print(f" angular blur from it: {np.degrees(blur):.4f} deg")
print("tests ok")
```

Running it gives:

```
wavelength: 0.15406 nm
Bragg angle: 34.56 deg
fringe spacing in theta: 0.050 deg
fringe spacing in theta: 8.7266e-04 rad
cosine of Bragg angle: 0.82353
film thickness: 107.18 nm
thickness if spacing is 0.0505 deg: 106.1 nm
thickness if spacing is 0.0495 deg: 108.3 nm
Other readings of the data:
 only spacing on 2theta scale: 214.4 nm
 only Bragg angle given as 2theta: 92.4 nm
 both on 2theta scale: 184.9 nm
Sum over planes:
 plane distance: 0.13579 nm
 number of planes: 789
 thickness put in: 107.14 nm
 mean period of minima: 0.05002 deg
 thickness from minima: 107.14 nm
 width between central minima: 0.1000 deg
 from side maxima 1 and 2: 104.15 nm
 from side maxima 3 and 4: 106.45 nm
 double film, period in 2theta: 0.05002 deg
Neglected effects:
 rough GaAs lattice constant: 0.565 nm
 GaAs 004 Bragg angle from it: 33.0 deg
 electron density: 1419 per nm^3
 refraction delta: 1.51e-05
 peak shift, recursion: 0.00183 deg
 peak shift, formula: 0.00185 deg
 peak reflectivity, recursion: 0.0134
 peak reflectivity, formula: 0.0134
 thickness from recursion minima: 107.14 nm
 substrate mismatch chosen: 0.5 percent
 thickness with substrate wave: 107.16 nm
 relative wavelength spread chosen: 1.0e-04
 angular blur from it: 0.0039 deg
tests ok
```
